# Electronic Heat Conductance of a Tunnel Barrier from Its Resistance-Area Product: test program

```python
"""
Result under test: the electronic heat conductance per area of a tunnel barrier
at zero charge current is kappa_e = L0*T/RA, L0 = (pi^2/3)(kB/e)^2, when the
transmission varies little within about 10 kB*T of the chemical potential.
Symbols: RA resistance-area product; N(E) transmission summed over spin and
transverse modes per area; E energy from the mean chemical potential (eV);
phi barrier height (eV); d thickness (nm); S thermopower; L Lorenz ratio.
The independent road integrates the Fermi distributions of a hot and a cold
electrode, with the open-circuit voltage found numerically.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

e, h, hbar = const.e, const.h, const.hbar
kB_eV = const.k / e
L0 = np.pi**2 / 3 * kB_eV**2

# Inputs: chosen values and rough typical values for an MgO-type junction
T = 300.0
RA_um = 10.0
RA = RA_um * 1e-12
phi = 1.0
mass_ratio = 0.4
k_fermi = 10.0            # rough electrode Fermi wavevector, 1/nm
g_interface = 5e8         # rough phonon conductance of one interface, W/(m2 K)
k_film = 4.0              # rough thin-film thermal conductivity, W/(m K)
heat_flux = 1e7           # chosen heat flux, W/m2
tmr = 1.0                 # rough relative rise of RA in the antiparallel state

# m/hbar^2 in 1/(eV nm^2)
m_over_hbar2 = mass_ratio * const.m_e * e / hbar**2 * 1e-18
E = np.linspace(-0.8, 0.8, 16001)
dE = E[1] - E[0]


def decay(energy):
    return np.sqrt(2 * m_over_hbar2 * (phi - energy))


def modes(energy, d):
    """Barrier transmission per nm^2, summed over spin and transverse modes."""
    q = decay(energy)
    return np.exp(-2 * q * d) * (q / (2 * d) + 1 / (4 * d**2)) / np.pi


def conductance(N_m2, temp):
    """Electrical conductance per area in S/m2."""
    f = expit(-E / (kB_eV * temp))
    return e**2 / h * np.sum(N_m2 * f * (1 - f)) * dE / (kB_eV * temp)


def occupation_difference(u, temp, dT):
    hot = expit(-(E - u / 2) / (kB_eV * (temp + dT / 2)))
    cold = expit(-(E + u / 2) / (kB_eV * (temp - dT / 2)))
    return hot - cold


def heat_current(N_m2, u, temp, dT):
    """Heat current per area in W/m2."""
    diff = occupation_difference(u, temp, dT)
    return e**2 / h * np.sum(N_m2 * E * diff) * dE


def open_circuit(N_m2, temp, dT):
    """Return heat conductance and chemical potential offset at zero current."""
    scale = np.max(N_m2)

    def current(u):
        return np.sum(N_m2 / scale * occupation_difference(u, temp, dT)) * dE

    u = brentq(current, -0.005, 0.005, xtol=1e-14)
    return heat_current(N_m2, u, temp, dT) / dT, u


# Flat transmission: the law must hold even for a large temperature difference
kappa_wf = L0 * T / RA
N_required = h / (e**2 * RA)
N_flat = np.full_like(E, N_required)
kappa_flat, _ = open_circuit(N_flat, T, 60.0)
assert abs(kappa_flat / kappa_wf - 1) < 1e-7
assert abs(kappa_wf / 7e5 - 1) < 0.1


# Barrier thickness that reproduces RA
def thickness(prefactor):
    def mismatch(d):
        return np.log(conductance(prefactor * modes(E, d) * 1e18, T) * RA)
    return brentq(mismatch, 0.3, 2.5)


d = thickness(1.0)
d_prefactor4 = thickness(4.0)
N_bar = modes(E, d) * 1e18

# Closed mode sum against direct integration over transverse wavevector
for energy in (-0.2, 0.0, 0.3):
    q0 = decay(energy)
    direct = quad(lambda k: k / np.pi * np.exp(-2 * d * np.hypot(q0, k)),
                  0, 40, epsabs=1e-14, epsrel=1e-10, limit=200)[0]
    assert abs(direct / modes(energy, d) - 1) < 1e-7


def log_slopes(temp):
    """kT*N'/N and (kT)^2*N''/N at the chemical potential."""
    q0 = decay(0.0)
    first = m_over_hbar2 * np.exp(-2 * q0 * d) / np.pi
    second = first * 2 * d * m_over_hbar2 / q0
    kT = kB_eV * temp
    return kT * first / modes(0.0, d), kT**2 * second / modes(0.0, d)


def lorenz_expansion(temp):
    n1, n2 = log_slopes(temp)
    return 1 + 8 * np.pi**2 / 15 * n2 - np.pi**2 / 3 * n1**2


# Energy-dependent tunnelling; tolerances allow for the next order in kT
dT = 0.5
kappa_bar, offset = open_circuit(N_bar, T, dT)
G_bar = conductance(N_bar, T)
ratio_bar = kappa_bar / (G_bar * T * L0)
assert abs(ratio_bar - lorenz_expansion(T)) < 5e-4
kappa_cold, _ = open_circuit(N_bar, T / 2, dT)
ratio_cold = kappa_cold / (conductance(N_bar, T / 2) * T / 2 * L0)
assert abs(ratio_cold - lorenz_expansion(T / 2)) < 1e-4
assert abs(ratio_bar - 1) < 0.03

# Thermopower, and the difference between short and open circuit
n1, n2 = log_slopes(T)
S = abs(offset) / dT
S_leading = np.pi**2 / 3 * kB_eV * n1
assert abs(S / S_leading - 1) < 0.02
kappa_short = heat_current(N_bar, 0.0, T, dT) / dT
assert abs((kappa_short - kappa_bar) / (G_bar * S**2 * T) - 1) < 0.01

# A narrow energy filter must break the law
width = 0.1 * kB_eV * T
N_filter = np.exp(-E**2 / (2 * width**2)) * 1e15
kappa_filter, _ = open_circuit(N_filter, T, dT)
ratio_filter = kappa_filter / (conductance(N_filter, T) * T * L0)
filter_estimate = 3 * (width / (np.pi * kB_eV * T))**2
assert abs(ratio_filter / filter_estimate - 1) < 0.02
assert ratio_filter < 0.01

# Effects outside the electronic estimate
q0 = decay(0.0)
lost_modes = quad(lambda k: k / np.pi * np.exp(-2 * d * np.hypot(q0, k)),
                  k_fermi, 40, epsabs=1e-16)[0] / modes(0.0, d)
g_phonon = 1 / (2 / g_interface + d * 1e-9 / k_film)
drop_electrons = heat_flux / kappa_wf
drop_total = heat_flux / (g_phonon + kappa_wf)
kappa_anti = kappa_wf / (1 + tmr)
switch_fraction = (kappa_wf - kappa_anti) / (g_phonon + kappa_wf)
joule_voltage = np.sqrt(kappa_wf * 1.0 * RA)
assert g_phonon > 100 * kappa_wf
assert lost_modes < 1e-3

print(f"Temperature: {T:.0f} K")
print(f"Thermal energy kB T: {kB_eV*T*1e3:.3f} meV")
print(f"Resistance-area product: {RA_um:.1f} ohm um2 = {RA:.2e} ohm m2")
print(f"Electrical conductance per area: {1/RA:.3e} S/m2")
print(f"Lorenz number L0: {L0:.5e} V2/K2")
print(f"L0 T: {L0*T:.4e} V2/K")
print(f"Wiedemann-Franz kappa_e: {kappa_wf:.4e} W/(m2 K)")
print(f"Flat N, 330 K against 270 K: {kappa_flat:.4e} W/(m2 K)")
print(f"Required mode sum N: {N_required*1e-18:.4e} per nm2")
print(f"Barrier height (rough): {phi:.2f} eV")
print(f"Barrier mass (rough): {mass_ratio:.2f} electron masses")
print(f"Decay constant at E=0: {q0:.3f} 1/nm")
print(f"Fitted thickness, prefactor 1: {d:.3f} nm")
print(f"Fitted thickness, prefactor 4: {d_prefactor4:.3f} nm")
print(f"n1 = kT N'/N: {n1:.5f}")
print(f"n2 = (kT)^2 N''/N: {n2:.5f}")
print(f"L/L0 from Fermi distributions, 300 K: {ratio_bar:.5f}")
print(f"L/L0 from expansion, 300 K: {lorenz_expansion(T):.5f}")
print(f"L/L0 from Fermi distributions, 150 K: {ratio_cold:.5f}")
print(f"L/L0 from expansion, 150 K: {lorenz_expansion(T/2):.5f}")
print(f"Barrier kappa_e, open circuit: {kappa_bar:.4e} W/(m2 K)")
print(f"Barrier kappa_e, zero voltage: {kappa_short:.4e} W/(m2 K)")
print(f"Thermopower magnitude, numerical: {S*1e6:.2f} uV/K")
print(f"Thermopower magnitude, leading order: {S_leading*1e6:.2f} uV/K")
print(f"Narrow filter width: {width*1e3:.3f} meV")
print(f"Narrow filter L/L0, numerical: {ratio_filter:.5f}")
print(f"Narrow filter L/L0, estimate: {filter_estimate:.5f}")
print(f"Electrode Fermi wavevector (rough): {k_fermi:.0f} 1/nm")
print(f"Mode sum lost by electrode cut-off: {lost_modes:.1e}")
print(f"One-interface phonon conductance (rough): {g_interface:.1e} W/(m2 K)")
print(f"Film thermal conductivity (rough): {k_film:.1f} W/(m K)")
print(f"Phonon conductance of barrier: {g_phonon:.2e} W/(m2 K)")
print(f"Electronic/phonon conductance: {100*kappa_wf/g_phonon:.2f} %")
print(f"Chosen heat flux: {heat_flux:.1e} W/m2")
print(f"Temperature drop, electrons only: {drop_electrons:.2f} K")
print(f"Temperature drop, phonons included: {drop_total*1e3:.1f} mK")
print(f"Rise of RA, antiparallel state (rough): {100*tmr:.0f} %")
print(f"Antiparallel kappa_e: {kappa_anti:.3e} W/(m2 K)")
print(f"Switching change of total conductance: {100*switch_fraction:.2f} %")
print(f"Bias for Joule heat = kappa_e x 1 K: {joule_voltage*1e3:.2f} mV")
print("all assertions hold")
```

Running it gives:

```
Temperature: 300 K
Thermal energy kB T: 25.852 meV
Resistance-area product: 10.0 ohm um2 = 1.00e-11 ohm m2
Electrical conductance per area: 1.000e+11 S/m2
Lorenz number L0: 2.44300e-08 V2/K2
L0 T: 7.3290e-06 V2/K
Wiedemann-Franz kappa_e: 7.3290e+05 W/(m2 K)
Flat N, 330 K against 270 K: 7.3290e+05 W/(m2 K)
Required mode sum N: 2.5813e-03 per nm2
Barrier height (rough): 1.00 eV
Barrier mass (rough): 0.40 electron masses
Decay constant at E=0: 3.240 1/nm
Fitted thickness, prefactor 1: 0.866 nm
Fitted thickness, prefactor 4: 1.047 nm
n1 = kT N'/N: 0.06157
n2 = (kT)^2 N''/N: 0.00447
L/L0 from Fermi distributions, 300 K: 1.01132
L/L0 from expansion, 300 K: 1.01104
L/L0 from Fermi distributions, 150 K: 1.00278
L/L0 from expansion, 150 K: 1.00276
Barrier kappa_e, open circuit: 7.4120e+05 W/(m2 K)
Barrier kappa_e, zero voltage: 7.5047e+05 W/(m2 K)
Thermopower magnitude, numerical: 17.58 uV/K
Thermopower magnitude, leading order: 17.46 uV/K
Narrow filter width: 2.585 meV
Narrow filter L/L0, numerical: 0.00302
Narrow filter L/L0, estimate: 0.00304
Electrode Fermi wavevector (rough): 10 1/nm
Mode sum lost by electrode cut-off: 9.8e-06
One-interface phonon conductance (rough): 5.0e+08 W/(m2 K)
Film thermal conductivity (rough): 4.0 W/(m K)
Phonon conductance of barrier: 2.37e+08 W/(m2 K)
Electronic/phonon conductance: 0.31 %
Chosen heat flux: 1.0e+07 W/m2
Temperature drop, electrons only: 13.64 K
Temperature drop, phonons included: 42.0 mK
Rise of RA, antiparallel state (rough): 100 %
Antiparallel kappa_e: 3.665e+05 W/(m2 K)
Switching change of total conductance: 0.15 %
Bias for Joule heat = kappa_e x 1 K: 2.71 mV
all assertions hold
```
